# Oscillation wavelength of a 1 MeV ion in a harmonic channel: a numerical check

```python
"""
Result under test: an ion of kinetic energy E in a channel with transverse
potential energy U = k*x**2/2 oscillates with spatial wavelength
    wavelength = 2*pi*sqrt(2*E/k).
E: kinetic energy (eV); k: second derivative of U (eV/angstrom^2);
x: transverse displacement (angstrom); z: depth (angstrom).
Trajectories use momentum in eV/c, mass in eV/c^2, and time in angstrom/c.
The example is a proton in the <110> axial channel of silicon. Its string
potential is a superposition of Moliere atoms with Thomas-Fermi screening.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.special import k0

energy = 1.0e6
stiffness = 5.0
amplitude = 0.5
lattice = 5.43          # rough silicon lattice parameter, angstrom
mean_excitation = 170.0 # rough silicon mean excitation energy, eV
Z = 14

e2 = const.e / (4*np.pi*const.epsilon_0) * 1e10
hbar_c = const.hbar*const.c/const.e*1e10
electron_mass = const.m_e*const.c**2/const.e
proton_mass = const.m_p*const.c**2/const.e
atomic_mass = const.atomic_mass*const.c**2/const.e
bohr = const.physical_constants['Bohr radius'][0]*1e10

wavelength = 2*np.pi*np.sqrt(2*energy/stiffness)


def trajectory_wavelength(mass, relativistic=False, drag=0.0):
    """Depth of the first complete oscillation from Newton's equations."""
    momentum = np.sqrt(2*mass*energy + (energy**2 if relativistic else 0))
    px_start = amplitude*np.sqrt(stiffness*mass)
    pz_start = np.sqrt(momentum**2 - px_start**2)

    def motion(t, state):
        x, z, px, pz = state
        p = np.hypot(px, pz)
        inertia = np.hypot(mass, p) if relativistic else mass
        return [px/inertia, pz/inertia,
                -stiffness*x - drag*px/p, -drag*pz/p]

    def upward_crossing(t, state):
        return state[0]
    upward_crossing.direction = 1
    period = 2*np.pi*np.sqrt(mass/stiffness)
    solution = solve_ivp(motion, (0, 1.25*period),
                         [0, 0, px_start, pz_start], method='DOP853',
                         rtol=1e-11, atol=[1e-11, 1e-7, 1e-5, 1e-3],
                         max_step=period/40, events=upward_crossing)
    assert solution.success
    return solution.y_events[0][-1][1]


# Wavelength from trajectories, for three very different ion masses.
numerical = [trajectory_wavelength(m) for m in
             (proton_mass, 11*atomic_mass, 75*atomic_mass)]
assert np.allclose(numerical, wavelength, rtol=1e-6, atol=0)
transverse_energy = stiffness*amplitude**2/2
exact_angle_wavelength = 2*np.pi*np.sqrt(
    2*(energy-transverse_energy)/stiffness)
assert abs(numerical[0]/exact_angle_wavelength - 1) < 3e-8

# Relativistic correction against the relativistic equations of motion.
ratio = energy/proton_mass
relativistic_wavelength = wavelength*np.sqrt((1+ratio/2)/(1+ratio))
assert abs(trajectory_wavelength(proton_mass, True)
           / relativistic_wavelength - 1) < 2e-6

# Quantum level spacing from a finite-difference Hamiltonian.
grid = np.linspace(-1.5, 1.5, 1201)
step = grid[1]-grid[0]
kinetic = hbar_c**2/(2*proton_mass*step**2)
levels = eigh_tridiagonal(2*kinetic + stiffness*grid**2/2,
                          -kinetic*np.ones(len(grid)-1),
                          select='i', select_range=(0, 4))[0]
speed_over_c = np.sqrt(2*energy/proton_mass)
level_spacing = 2*np.pi*hbar_c*speed_over_c/wavelength
assert np.allclose(np.diff(levels), level_spacing, rtol=1e-3)

# Project the diamond crystal along [110] to locate its atomic strings.
# Integer coordinates are in quarters of the lattice parameter.
projected = set()
for i in range(-5, 6):
    for j in range(-5, 6):
        for l in range(-5, 6):
            for b in ((0, 0, 0), (0, 2, 2), (2, 0, 2), (2, 2, 0)):
                for s in (0, 1):
                    projected.add((4*i+b[0]-4*j-b[1], 4*l+b[2]+s))
strings = np.array(sorted(projected), float)
strings[:, 0] *= lattice/(4*np.sqrt(2))
strings[:, 1] = strings[:, 1]*lattice/4 - 5*lattice/8
strings = strings[np.hypot(strings[:, 0], strings[:, 1]) < 14]
distances = np.hypot(strings[:, 0], strings[:, 1])
string_spacing = lattice/np.sqrt(2)

screening = 0.5*(3*np.pi/4)**(2/3)*bohr/Z**(1/3)
alpha = np.array([0.10, 0.55, 0.35])
beta = np.array([6.0, 1.2, 0.3])


def one_string(r):
    return 2*Z*e2/string_spacing*sum(
        a*k0(b*r/screening) for a, b in zip(alpha, beta))


def channel_potential(u, w):
    return np.sum(one_string(np.hypot(u-strings[:, 0], w-strings[:, 1])))


def curvatures(u, w, h=0.01):
    f = channel_potential
    center = f(u, w)
    uu = (f(u+h, w)-2*center+f(u-h, w))/h**2
    ww = (f(u, w+h)-2*center+f(u, w-h))/h**2
    uw = (f(u+h, w+h)-f(u+h, w-h)-f(u-h, w+h)+f(u-h, w-h))/(4*h*h)
    return uu, ww, uw


# String potential against an average of atomic potentials along the string.
def atomic_potential(z, r):
    distance = np.hypot(z, r)
    return Z*e2/distance*np.sum(alpha*np.exp(-beta*distance/screening))


average = 2*quad(atomic_potential, 0, 40, args=(2.0,),
                 epsabs=1e-10, limit=200)[0]/string_spacing
assert abs(average/one_string(2.0)-1) < 1e-6
k_stiff, k_soft, cross = curvatures(0, 0)
assert abs(cross) < 1e-4
assert 2.5 < k_soft < 10 and k_stiff > k_soft
central_density = (k_stiff+k_soft)/(4*np.pi*e2)


# Poisson density against the directly averaged atomic electron density.
def atomic_density(z, r):
    distance = np.hypot(z, r)
    return Z/(4*np.pi*screening**2*distance)*np.sum(
        alpha*beta**2*np.exp(-beta*distance/screening))


direct_density = sum(2*quad(atomic_density, 0, 40, args=(r,),
                            epsabs=1e-11, limit=200)[0]/string_spacing
                     for r in distances)
assert abs(central_density/direct_density-1) < 1e-3

# Pass into the neighbouring channel, at the midpoint of two strings.
pass_u, pass_w = lattice/(4*np.sqrt(2)), lattice/4
h = 1e-4
gradient = [(channel_potential(pass_u+h, pass_w)
             - channel_potential(pass_u-h, pass_w))/(2*h),
            (channel_potential(pass_u, pass_w+h)
             - channel_potential(pass_u, pass_w-h))/(2*h)]
puu, pww, puw = curvatures(pass_u, pass_w)
barrier = channel_potential(pass_u, pass_w)-channel_potential(0, 0)
other_barrier = (channel_potential(lattice/(2*np.sqrt(2)), 0)
                 - channel_potential(0, 0))
assert np.max(np.abs(gradient)) < 1e-3 and puu*pww-puw**2 < 0
assert transverse_energy < barrier < other_barrier

# Finite-amplitude wavelength in the silicon string potential.
nodes, weights = np.polynomial.legendre.leggauss(48)
phi = np.pi*(nodes+1)/4


def string_wavelength(size):
    potential_drop = channel_potential(0, size) - np.array(
        [channel_potential(0, size*np.sin(p)) for p in phi])
    return np.pi*np.sum(weights*size*np.cos(phi)
                        * np.sqrt(energy/potential_drop))


soft_wavelength = 2*np.pi*np.sqrt(2*energy/k_soft)
stiff_wavelength = 2*np.pi*np.sqrt(2*energy/k_stiff)
assert abs(string_wavelength(0.05)/soft_wavelength-1) < 5e-3
finite_wavelength = string_wavelength(amplitude)
assert finite_wavelength < soft_wavelength

# Random-incidence Bethe stopping and the first oscillation with drag.
electron_mv2 = 2*energy*electron_mass/proton_mass
atom_density = 8/lattice**3
stopping = (4*np.pi*atom_density*Z*e2**2/electron_mv2
            * np.log(2*electron_mv2/mean_excitation))
energy_loss = stopping*wavelength
drag_wavelength = wavelength*(1-energy_loss/(4*energy))
assert abs(trajectory_wavelength(proton_mass, drag=stopping)
           / drag_wavelength-1) < 1e-5

# Transverse energy gained in close collisions with local electrons.
plasmon = hbar_c*np.sqrt(4*np.pi*central_density*e2/electron_mass)
max_transfer = 2*electron_mv2
cut = plasmon/max_transfer
gain_rate = (electron_mass/proton_mass*2*np.pi*central_density*e2**2
             / electron_mv2*(np.log(1/cut)-1+cut))


def angular_gain(log_angle):
    angle = np.exp(log_angle)
    cross_section = (e2/(2*electron_mv2))**2/np.sin(angle/2)**4
    recoil = electron_mass*electron_mv2*np.sin(angle)**2/(2*proton_mass)
    return (central_density*recoil*cross_section
            * 2*np.pi*np.sin(angle)*angle)


minimum_angle = 2*np.arcsin(np.sqrt(cut))
direct_gain = quad(angular_gain, np.log(minimum_angle), np.log(np.pi),
                   epsabs=1e-14, epsrel=1e-9)[0]
assert abs(direct_gain/gain_rate-1) < 1e-6
axis_gain = gain_rate*wavelength/2
position_spread = np.sqrt(axis_gain/stiffness)

# Random kicks leave the mean harmonic path unchanged but spread the ions.
rng = np.random.default_rng(7)
ions, steps = 20000, 200
x = np.full(ions, amplitude)
angle = np.zeros(ions)
wave_number = 2*np.pi/wavelength
c, s = np.cos(2*np.pi/steps), np.sin(2*np.pi/steps)
for unused in range(steps):
    x, angle = c*x+s*angle/wave_number, -s*wave_number*x+c*angle
    angle += rng.normal(0, np.sqrt(axis_gain/(energy*steps)), ions)
assert abs(x.mean()-amplitude) < 5*position_spread/np.sqrt(ions)
assert abs(x.std()/position_spread-1) < 0.03


def show(label, value, unit, digits=5):
    print(f"{label}: {value:.{digits}g} {unit}")


show("Ion kinetic energy", energy/1e6, "MeV")
show("Model stiffness", stiffness, "eV/angstrom^2")
show("Chosen amplitude", amplitude, "angstrom")
show("2E/k", 2*energy/stiffness, "angstrom^2", 7)
show("Square root of 2E/k", np.sqrt(2*energy/stiffness), "angstrom")
show("Harmonic wavelength", wavelength, "angstrom", 6)
show("Harmonic wavelength", wavelength/1e4, "micrometre", 4)
show("Proton trajectory wavelength", numerical[0]/1e4, "micrometre", 6)
show("Mass 11 u trajectory wavelength", numerical[1]/1e4, "micrometre", 6)
show("Mass 75 u trajectory wavelength", numerical[2]/1e4, "micrometre", 6)
show("Wavelength if U=C*x^2 and C=5 eV/angstrom^2",
     wavelength/np.sqrt(2)/1e4, "micrometre", 4)
show("Proton speed", speed_over_c*const.c, "m/s", 4)
show("Transverse period", wavelength*1e-10/(speed_over_c*const.c)*1e15, "fs", 4)
show("Transverse energy", transverse_energy, "eV", 4)
show("Maximum angle", 1000*amplitude*wave_number, "mrad", 4)
show("Transverse quantum level spacing", level_spacing, "eV", 4)
show("Relativistic wavelength change",
     100*(relativistic_wavelength/wavelength-1), "percent", 3)
show("Silicon lattice parameter, rough input", lattice, "angstrom")
show("Atomic spacing along string", string_spacing, "angstrom", 4)
show("Atomic spacings per wavelength", wavelength/string_spacing, "(number)", 4)
show("Nearest string distance", distances.min(), "angstrom", 4)
show("Thomas-Fermi screening length", screening, "angstrom", 4)
show("String-model stiffness along [001]", k_soft, "eV/angstrom^2", 3)
show("String-model stiffness along [1-10]", k_stiff, "eV/angstrom^2", 3)
show("String-model small-amplitude wavelength along [001]", soft_wavelength/1e4, "micrometre", 3)
show("String-model small-amplitude wavelength along [1-10]", stiff_wavelength/1e4, "micrometre", 3)
show("String-model wavelength along [001] at chosen amplitude",
     finite_wavelength/1e4, "micrometre", 3)
show("String-model anharmonic wavelength change",
     100*(finite_wavelength/soft_wavelength-1), "percent", 3)
show("String-model pass energy above channel centre", barrier, "eV", 3)
show("String-model electron density at channel centre", central_density, "angstrom^-3", 3)
show("Mean excitation energy, rough input", mean_excitation, "eV", 3)
show("Random-incidence stopping estimate", stopping, "eV/angstrom", 3)
show("Random-incidence loss in one wavelength", energy_loss/1000, "keV", 3)
show("First-oscillation length change from that loss",
     100*(drag_wavelength/wavelength-1), "percent", 3)
show("String-model plasmon cutoff energy", plasmon, "eV", 3)
show("String-model scattering gain per axis in one wavelength", axis_gain, "eV", 3)
show("Predicted rms position spread", position_spread, "angstrom", 3)
show("Simulated rms position spread", x.std(), "angstrom", 3)
show("Simulated mean position after one wavelength", x.mean(), "angstrom", 3)
print("success")
```

Printed output:

```
Ion kinetic energy: 1 MeV
Model stiffness: 5 eV/angstrom^2
Chosen amplitude: 0.5 angstrom
2E/k: 400000 angstrom^2
Square root of 2E/k: 632.46 angstrom
Harmonic wavelength: 3973.84 angstrom
Harmonic wavelength: 0.3974 micrometre
Proton trajectory wavelength: 0.397383 micrometre
Mass 11 u trajectory wavelength: 0.397383 micrometre
Mass 75 u trajectory wavelength: 0.397383 micrometre
Wavelength if U=C*x^2 and C=5 eV/angstrom^2: 0.281 micrometre
Proton speed: 1.384e+07 m/s
Transverse period: 28.71 fs
Transverse energy: 0.625 eV
Maximum angle: 0.7906 mrad
Transverse quantum level spacing: 0.144 eV
Relativistic wavelength change: -0.0266 percent
Silicon lattice parameter, rough input: 5.43 angstrom
Atomic spacing along string: 3.84 angstrom
Atomic spacings per wavelength: 1035 (number)
Nearest string distance: 2.036 angstrom
Thomas-Fermi screening length: 0.1944 angstrom
String-model stiffness along [001]: 5.98 eV/angstrom^2
String-model stiffness along [1-10]: 10.4 eV/angstrom^2
String-model small-amplitude wavelength along [001]: 0.363 micrometre
String-model small-amplitude wavelength along [1-10]: 0.276 micrometre
String-model wavelength along [001] at chosen amplitude: 0.338 micrometre
String-model anharmonic wavelength change: -7.06 percent
String-model pass energy above channel centre: 6.07 eV
String-model electron density at channel centre: 0.0903 angstrom^-3
Mean excitation energy, rough input: 170 eV
Random-incidence stopping estimate: 4.27 eV/angstrom
Random-incidence loss in one wavelength: 17 keV
First-oscillation length change from that loss: -0.424 percent
String-model plasmon cutoff energy: 11.2 eV
String-model scattering gain per axis in one wavelength: 0.5 eV
Predicted rms position spread: 0.316 angstrom
Simulated rms position spread: 0.319 angstrom
Simulated mean position after one wavelength: 0.501 angstrom
success
```
